\section*{Logarithmically Falling Capture of Interface Hydrogen by an Absorbing Disc, part 2}

Independent walkers (hydrogen atoms or ions) diffuse with constant $D$ in an infinite plane, from uniform areal density $c_0$ outside an absorbing disc of radius $R$, the defect. Their density $c(r,t)$ vanishes at the rim. The capture coefficient $k(t)$ is the capture rate divided by $c_0$, and $W(t)=\int_0^tk\,dt'$. At density $n$ the probability of no capture is $e^{-nW}$; it is one half at $t_{1/2}$. Also $\tau=Dt/R^2$, $L=\ln(4\tau)$ and $\ell=L-\gamma$, with $\gamma$ Euler's constant.

The first derivation used the Laplace transform $\hat c(r,s)$, which obeys $s\hat c-c_0=D\nabla^2\hat c$, and found
\begin{equation}
\hat k(s)=\frac{2\pi D}{s}\,\frac{zK_1(z)}{K_0(z)},\qquad z=R\sqrt{s/D}.
\label{laplace}
\end{equation}
With $\varphi(u)=\arg(J_0(u)+iY_0(u))+\pi/2$, inversion gave
\begin{equation}
k(t)=4D\int_0^\infty e^{-v}\,\varphi\!\left(\sqrt{v/\tau}\right)dv .
\label{phase}
\end{equation}
and the late series
\begin{equation}
k(t)=4\pi D\left[\frac1\ell-\frac{\pi^2}{6\ell^3}-\frac{2\zeta(3)}{\ell^4}+O(\ell^{-5})\right],
\label{main}
\end{equation}

The second derivation replaces the disc by a ring sink in a free plane. From here $s$ is an elapsed time, except where $s\hat c$ appears. The free kernel for displacement $\rho$ is $e^{-\rho^2/4Ds}/(4\pi Ds)$, and $g(s)$ is its average over displacements from one rim point to all others. A free walker starting on the rim is inside the disc at time $t$ with probability $p(t)$, where $0\le p\le1/(4\tau)$. Since $c=0$ at the rim,
\begin{equation}
\int_0^tk(t-s)\,g(s)\,ds=1-p(t).
\label{memory}
\end{equation}

The example has protons and a neutral dangling bond at a Si/SiO$_2$ interface at 400 K: hop length 0.3 nm, hop prefactor $10^{13}$ s$^{-1}$, in-plane barrier 0.3 eV, $D=3.74\times10^{-7}$ cm$^2$/s, $R=0.5$ nm, $n=5\times10^{10}$ cm$^{-2}$ and $t_{1/2}=23.9\ \mu$s.

\subsection{The logarithm from returning walks}

The integral $G(t)=\int_0^tg\,ds$ is needed. For fixed $\rho$, put $y=\rho^2/(4Ds)$, so that $ds/s=-dy/y$:
\[
\int_0^t\frac{e^{-\rho^2/4Ds}}{4\pi Ds}\,ds=\frac1{4\pi D}E_1(x),\qquad
x=\frac{\rho^2}{4Dt},\quad E_1(x)=\int_x^\infty\frac{e^{-y}}y\,dy .
\]
The exponential integral satisfies $E_1(x)=-\gamma-\ln x+\epsilon$ with
\[
\epsilon=\int_0^x\frac{1-e^{-y}}y\,dy,\qquad 0\le\epsilon\le x .
\]

Two rim points separated by the angle $2\alpha$ are a distance $\rho=2R\sin\alpha$ apart, with $\alpha$ uniform between 0 and $\pi$. The average of $\ln\rho^2$ requires $A=\int_0^\pi\ln\sin\alpha\,d\alpha$. Write $\sin\alpha=2\sin(\alpha/2)\cos(\alpha/2)$. The sine and cosine factors each contribute $A$, so $A=\pi\ln2+2A$ and $A=-\pi\ln2$. The average of $\ln(4\sin^2\alpha)$ is then zero, and that of $\ln\rho^2$ is $\ln R^2$. Since $\langle\rho^2\rangle=2R^2$,
\begin{equation}
4\pi D\,G(t)=\ln\frac{4Dt}{R^2}-\gamma+\delta=\ell+\delta,\qquad0\le\delta\le\frac1{2\tau}.
\label{G}
\end{equation}
The logarithm counts returns. A free planar walk comes back to the neighbourhood of its starting point with a density that falls as $1/s$, and the sum of these returns grows without limit. Each captured walker removes all its later returns, so the shadow of the disc keeps deepening.

\subsection{The leading law from monotonic decay}

The density $c(r,t+a)$, for any delay $a>0$, starts at $t=0$ nowhere above $c_0$ and vanishes on the same rim as $c(r,t)$. By the maximum principle it stays at or below $c(r,t)$. Both vanish at the rim, so the slope there cannot increase with time. Thus $k$ does not increase.

An upper bound follows at once. In equation \eqref{memory} replace $k(t-s)$ by the smaller or equal value $k(t)$, which gives $k(t)G(t)\le1$. With \eqref{G},
\begin{equation}
k(t)\le\frac{4\pi D}{\ell}\qquad(\ell>0).
\label{upper}
\end{equation}

For a lower bound, split the integral in \eqref{memory} at $s=t/2$. In the first part $k(t-s)\le k(t/2)$. In the second $g(s)\le1/(4\pi Ds)\le1/(2\pi Dt)$. Therefore
\begin{equation}
1-\frac1{4\tau}\le k(t/2)\,G(t/2)+\frac{W(t/2)}{2\pi Dt}.
\label{lower}
\end{equation}
The last term is small, as an estimate of $W$ shows. For $\tau'>\sqrt\tau$ the logarithm $\ell(\tau')$ exceeds $\ell(\tau)/2$, so \eqref{upper} gives $k\le8\pi D/\ell(\tau)$. This range contributes at most $O(Dt/\ell)$ to $W$. The range $1<\tau'<\sqrt\tau$, where $k$ is bounded by a multiple of $D$, contributes $O(R^2\sqrt\tau)$. For $\tau'<1$ the rim is nearly straight on the scale of the walk. There $g$ is at least a constant times $1/(R\sqrt{Ds})$, so $k\le1/G$ is at most a constant times $R\sqrt{D/t'}$, which is integrable. Altogether $W=O(Dt/\ell)$, and the last term of \eqref{lower} is $O(1/\ell)$. Renaming $t/2$ as $t$ gives
\[
k(t)\ge\frac{4\pi D}\ell\left[1-O(1/\ell)\right].
\]
The two bounds together prove the leading law $4\pi D/\ln(4Dt/R^2)$.

\subsection{The next terms as memory}

Separate the present value of $k$ from its history in \eqref{memory}:
\begin{equation}
1-p(t)=k(t)G(t)+\int_0^t[k(t-s)-k(t)]\,g(s)\,ds .
\label{split}
\end{equation}
Here a further assumption enters: $k$ has an expansion in $1/\ell$ that may be differentiated once. The bracket is then of order $s|k'|$ at small $s$, and $g$ may be replaced by $1/(4\pi Ds)$ with an error that falls as $1/\tau$ up to logarithms. Put $F=k/(4\pi D)$ and $s=xt$. Equation \eqref{split} becomes
\[
1=F\ell+m,\qquad m=\int_0^1\frac{F(t(1-x))-F(t)}x\,dx .
\]
At time $t(1-x)$ the logarithm is $\ell+\lambda$ with $\lambda=\ln(1-x)$. From the leading term $F=1/\ell$,
\[
F(t(1-x))-F(t)=-\frac\lambda{\ell^2}+\frac{\lambda^2}{\ell^3}+O(\ell^{-4}).
\]
The first integral is
\[
-\int_0^1\frac{\ln(1-x)}x\,dx=\sum_{j\ge1}\frac1j\int_0^1x^{j-1}dx=\sum_{j\ge1}\frac1{j^2}=\frac{\pi^2}6 .
\]
For the second put $y=1-x$ and expand $1/(1-y)$:
\[
\int_0^1\frac{\ln^2y}{1-y}\,dy=\sum_{j\ge0}\int_0^1y^j\ln^2y\,dy=\sum_{j\ge0}\frac2{(j+1)^3}=2\zeta(3).
\]
Hence $m=\pi^2/(6\ell^2)+2\zeta(3)/\ell^3+O(\ell^{-4})$, and $F=(1-m)/\ell$ reproduces the first derivation. The correction is negative because $k$ was larger in the past, so the shadow is deeper than the present capture rate alone would produce.

\subsection{What the inside of the defect can change}

Let $R$ be much smaller than $r$, and $r$ much smaller than $\sqrt{Dt}$. Seen from there, the defect is a point sink, and the calculation that led to \eqref{split} gives
\[
\frac c{c_0}=1-F\left[\ln\frac{4Dt}{r^2}-\gamma\right]-m .
\]
Nearer the defect the flow is almost steady and carries the current $c_0k$, so
\[
\frac c{c_0}=\frac{k}{2\pi D}\ln\frac r{R_e}=2F\ln\frac r{R_e},
\]
where the length $R_e$ holds all the near-field physics. Equating the two cancels $\ln r$ and leaves
\[
1=F\left[\ln(4Dt/R_e^2)-\gamma\right]+m .
\]
The late law survives with $R$ replaced by $R_e$.

If entry is slow, with current density $\kappa c(R)$ at the rim, then $c(R)=(D/\kappa)\,\partial_rc$. The logarithm becomes $\ln(r/R)+\beta$ with $\beta=D/(\kappa R)$, so $R_e=Re^{-\beta}$. If the defect attracts with energy $-k_BT\,b/r$, the inward current is
\[
c_0k=2\pi rD\,e^{b/r}\frac{d}{dr}\left(e^{-b/r}c\right).
\]
For $r\gg b$ this integrates to
\[
\frac c{c_0}=2F\int_R^r\frac{e^{-b/r'}}{r'}\,dr'
=2F\left[E_1\!\left(\frac br\right)-E_1\!\left(\frac bR\right)\right],
\]
and the small-argument form of $E_1(b/r)$ gives $R_e=b\exp[\gamma+E_1(b/R)]$.

A constant coefficient does return if walkers leave the plane at a rate $w$ and are replaced uniformly. The steady equation $D\nabla^2c=w(c-c_0)$ is the transformed equation of the first derivation, written for the product $s\hat c$, with $s$ replaced by $w$, so
\[
k=2\pi D\,\frac{zK_1(z)}{K_0(z)},\qquad z=R\sqrt{w/D}.
\]
The lifetime $1/w$ then cuts off the logarithm.

\subsection{The model beside a real interface}

The parameters are round values of a plausible size. Real oxide interfaces are disordered and have a spread of barriers; a shift of 0.05 eV alone changes $D$ by a factor of about four at 400 K. Neutrality is an assumption that is easily broken, since dangling bonds change charge with the surface potential. With the mean permittivity of silicon and oxide and no screening, $b=5.4$ nm. A bond of charge $-e$ then has $R_e=9.5$ nm, and direct solution of the diffusion equation gives 2.2 times the neutral $k$ at $t_{1/2}$. A bond of charge $+e$ repels protons, and in the same model its $k$ is only about a thousandth of the neutral value. An entry barrier of 0.05 eV, with $\kappa$ equal to $D$ over the hop length times the Boltzmann factor, gives $\beta=2.6$ and multiplies $k$ by 0.65. The same rule for $\kappa$ without a barrier, a rough allowance for the finite hop length, gives $\beta=0.6$ and a factor 0.89; a square lattice centred on the defect, with every site within $R$ absorbing, gives a milder 0.95.

Other limits depend on the conditions. Competing bonds at $5\times10^9$ cm$^{-2}$, a low density, would take about 7\% of the protons by $t_{1/2}$, but at $5\times10^{10}$ cm$^{-2}$ they would take about half. Proton repulsion is $0.21\,k_BT$ at the spacing $1/\sqrt{\pi n}$; for a neutral defect that has captured nothing yet, a mean-field estimate without screening by the silicon raises $k$ by less than a tenth at $t_{1/2}$. If the first captured proton leaves the defect positively charged, the defect repels later ones, and the neutral $k$ then describes the first capture only. Escape from the plane over a 1 eV barrier, with the hop prefactor, takes 0.4 s. A lateral field of 23 kV/cm would make the drift by $t_{1/2}$ equal to $\sqrt{4Dt_{1/2}}=60$ nm and raise the neutral $k$ at that time by about 11\%. Fields near a transistor drain can exceed this, and the law then does not apply. A weaker steady field also ends the logarithmic fall, but later, once drift outruns diffusion. At 300 K the same model gives $t_{1/2}=0.43$ ms.

For deuterons with classical hop rates proportional to $m^{-1/2}$, $D$ falls to 0.707 of the proton value, but $k$ at equal time falls to 0.734, because the slower species is at an earlier point on the falling curve. The two ratios differ by about 4\%. Quantum effects are left out and can be much larger than this difference. If the frequency that describes the curvature of the barrier top equals the hop prefactor, tunnelling would raise the proton's $D$ by only about 6\%. Zero-point energy can matter more: if a proton bound to oxygen has a stretching quantum of 0.41 eV and loses a quarter of that mode's zero-point energy at the barrier top, the deuteron/proton ratio of $D$ falls by a further factor of about two thirds (0.67 when the quantum scales with the O--H and O--D reduced masses, 0.65 when the oxygen is held fixed).

\subsection{What each derivation assumes}

Both take an infinite plane, independent walkers, constant $D$, a uniform start and a disc that goes on absorbing. They differ in what else they need and in what they give.

The spectral route needs an equation that separates in polar coordinates and a transform whose singularities are known. In return it gives $k$ at all times, strict decay, and the late series with no assumption about its form. The integral \eqref{phase} agrees with direct numerical solution of the diffusion equation to within $10^{-5}$, relative to $k$, at six times from $\tau=1$ to $10^8$.

The memory route needs the free kernel and the maximum principle. These suffice for the leading law and the bound \eqref{upper}. The higher terms rest on the assumption that the expansion may be differentiated. The first route supports it: differentiating \eqref{phase} with respect to $\ln\tau$ replaces $\varphi$ by $-u\varphi'/2$, which has a similar expansion in inverse logarithms. The memory route also carries over to defects with internal structure, where the spectral calculation would have to be redone.

The common series can be examined at $\tau=10^{200}$, a purely mathematical value that makes $\ell=461$. There $(k/4\pi D-1/\ell)\,\ell^3$, computed from \eqref{phase}, is $-1.6501$. The limit is $-\pi^2/6=-1.6449$, and the next term, $-2\zeta(3)/\ell=-0.0052$, accounts for the difference.

\section*{Computed values}
\begin{verbatim}
TESTS
largest grid/formula deviation of k: 6.3e-06
tau=1e+00: k/D grid 6.1812, formula 6.1812
tau=1e+01: k/D grid 3.3547, formula 3.3547
tau=1e+02: k/D grid 2.1712, formula 2.1712
tau=1e+04: k/D grid 1.2311, formula 1.2311
tau=1e+06: k/D grid 0.8520, formula 0.8520
tau=1e+08: k/D grid 0.6504, formula 0.6504
cubic coefficient at tau=1e200: -1.6501
its predicted limit -pi^2/6: -1.6449
leading law error at tau=1e4: -3.671 %
leading law error at tau=1e8: -2.449 %
leading law error at tau=1e200: -0.124 %
walkers: no-capture fraction 0.509 (theory 0.5)
walkers: mean captures 0.673 (theory 0.693)
EXAMPLE INPUTS
T 400 K, kT 0.03447 eV
hop length 0.3 nm, hop prefactor 1e+13 1/s
barriers: in plane 0.3 eV, escape 1.0 eV
capture radius R 0.5 nm, protons n 5e+10 cm^-2
EXAMPLE RESULTS
D 3.736e-07 cm^2/s, R^2/D 6.693e-09 s
t (s): k exact, 4piD/L, 4piD/ell (all cm^2/s)
1e-08: 2.044e-06, 2.626e-06, 3.877e-06
1e-07: 1.149e-06, 1.148e-06, 1.336e-06
1e-06: 7.619e-07, 7.343e-07, 8.071e-07
1e-05: 5.617e-07, 5.398e-07, 5.782e-07
1e-04: 4.428e-07, 4.268e-07, 4.505e-07
1e-03: 3.648e-07, 3.529e-07, 3.689e-07
half-capture time 2.386e-05 s, tau 3565.4
k at that time 5.102e-07 cm^2/s
k at t=R^2/D 2.309e-06 cm^2/s
half time with k frozen at R^2/D 6.004e-06 s
true/frozen half time 3.97
sqrt(4Dt) at half time 59.7 nm
deuteron/proton ratio: D 0.7073, k 0.7341
NEGLECTED EFFECTS (k ratios at the half-capture time)
permittivities: Si 11.7, SiO2 3.9
Coulomb length e^2/(4 pi eps kT) 5.36 nm
bond of charge -e: k ratio 2.22
its late effective radius 9.54 nm
entry barrier 0.05 eV: beta 2.56, k ratio 0.646
hop granularity: beta 0.60, k ratio 0.887
proton repulsion/kT at 1/sqrt(pi n): 0.212
other bonds 5e+09 cm^-2: N*swept area 0.069
escape time 0.398 s, then k 2.589e-07 cm^2/s
lateral field for drift = sqrt(4Dt): 23.1 kV/cm
Wigner tunnelling factor on D 1.060
zero-point factor on deuteron/proton D ratio 0.839
at 300 K: D 2.053e-08 cm^2/s, half time 4.342e-04 s
\end{verbatim}
